# Zero-order leakage and unequal fringes from an over-etched phase mask: test program

```python
# Result under test, in the thin-mask limit: a half-duty phase mask with phase
# step pi*(1+e) leaks the zero-order fraction sin(pi e/2)^2. Neighbouring
# fringes then differ by
#   D = (Ig-Ir)/(Ig+Ir) = 2ab/(a^2+b^2) * sin(2 pi gap/talbot),
#   a = sin(pi e/2), b = (4/pi) cos(pi e/2),
#   talbot = wavelength/(1-sqrt(1-(wavelength/period)^2)).
# The mask below is not thin: its rigorous TE solution gives a zero-order share
# of 13.9 % and a D amplitude of 48 %, against 0.6 % and 12 % from these formulas.
# Ig, Ir: peak intensities below groove and ridge centres (incident = 1).
# Lengths are in nm; time factor exp(-i omega t); E is parallel to the lines.
import numpy as np
from scipy.linalg import toeplitz
from scipy.optimize import brentq, least_squares

wavelength, period, index = 355.0, 600.0, 1.48
excess = 0.05
k = 2*np.pi/wavelength
K = 2*np.pi/period
depth_pi = wavelength/(2*(index-1))
depth = depth_pi*(1+excess)
orders = np.arange(-9, 10)


def sampled_orders(etch_depth):
    """Fourier amplitudes by direct summation over the mask profile."""
    n = 40000
    x = ((np.arange(n)+0.5)/n-0.5)*period
    ridge = np.abs(x) > period/4
    mask = np.exp(1j*k*(index-1)*etch_depth*ridge)
    return np.array([np.mean(mask*np.exp(-1j*m*K*x)) for m in orders])


def intensity(x, gap, amps, ms=orders):
    """Angular-spectrum propagation, evanescent orders included."""
    x = np.atleast_1d(x)
    field = np.zeros(x.shape, complex)
    for m, amp in zip(ms, amps):
        kz = np.sqrt(k**2-(m*K)**2+0j)
        field += amp*np.exp(1j*(m*K*x+kz*gap))
    return np.abs(field)**2


def inequality(gap, amps, ms=orders):
    ig, ir = intensity(np.array([0.0, period/2]), gap, amps, ms)
    return (ig-ir)/(ig+ir)


def coupled_wave(per, groove_fraction, etch_depth, M):
    """Rigorous TE solution, light going from silica through grating to air."""
    ms = np.arange(-M, M+1)
    kx = ms*wavelength/per
    j = np.arange(2*M+1)
    eps = (1-index**2)*groove_fraction*np.sinc(j*groove_fraction)
    eps[0] += index**2
    w2, W = np.linalg.eigh(np.diag(kx**2)-toeplitz(eps))
    gamma = np.sqrt((-w2)+0j)
    X = np.exp(1j*gamma*k*etch_depth)
    ks = np.sqrt(index**2-kx**2+0j)
    ka = np.sqrt(1-kx**2+0j)
    WG = W*gamma
    sW, aW = ks[:, None]*W, ka[:, None]*W
    system = np.block([[sW+WG, (sW-WG)*X], [(aW-WG)*X, aW+WG]])
    source = np.zeros(2*len(ms), complex)
    source[M] = 2*index
    sol = np.linalg.solve(system, source)
    f, g = sol[:len(ms)], sol[len(ms):]
    t = W@(X*f+g)
    r = W@(f+X*g)
    r[M] -= 1
    power_t = np.abs(t)**2*ka.real/index
    power_r = np.abs(r)**2*ks.real/index
    assert abs(power_t.sum()+power_r.sum()-1) < 1e-8
    return ms, t, power_t


# Derived thin-mask formulas
a = np.sin(np.pi*excess/2)
b = 4/np.pi*np.cos(np.pi*excess/2)
eta0 = a**2
eta1 = b**2/4
talbot = wavelength/(1-np.sqrt(1-(wavelength/period)**2))
D_max = 2*a*b/(a**2+b**2)
worst_gap = 5.25*talbot
equal_gap = 5.5*talbot

# Order amplitudes from the profile, including the relative phase
amps = sampled_orders(depth)
c0, c1, c2 = amps[9], amps[10], amps[11]
assert abs(abs(c0)**2-eta0) < 1e-8
assert abs(abs(c1)**2-eta1) < 1e-7
assert abs(c2) < 1e-8
assert abs(c0*np.conj(c1)+1j*np.sin(np.pi*excess)/np.pi) < 1e-7

# Thin-mask gap law, sign reversal for a shallow etch, and small-error slope
for gap in np.linspace(5000, 12000, 37):
    predicted = D_max*np.sin(2*np.pi*gap/talbot)
    assert abs(inequality(gap, amps)-predicted) < 1e-6
shallow = sampled_orders(depth_pi*(1-excess))
assert abs(inequality(worst_gap, shallow)+D_max) < 1e-6
slight = sampled_orders(depth_pi*1.005)
assert abs(inequality(worst_gap, slight)/(np.pi**2*0.005/4)-1) < 1e-3

# Distance between equal-fringe gaps, found from the propagated field
scan = np.linspace(8000, 14000, 301)
values = np.array([inequality(z, amps) for z in scan])
roots = [brentq(inequality, scan[i], scan[i+1], args=(amps,))
         for i in range(300) if values[i]*values[i+1] < 0]
assert len(roots) > 4
assert np.allclose(np.diff(roots), talbot/2, atol=0.01)

# Averaging over one full Talbot distance removes the peak difference
peaks = np.array([intensity(np.array([0, period/2]), z, amps)
                  for z in 8000+talbot*np.arange(64)/64])
mean_peaks = peaks.mean(axis=0)
assert abs(mean_peaks[0]-mean_peaks[1]) < 1e-6

# Peak positions, dark floor and linewidths from a dense intensity scan
nx = 120000
x = (np.arange(nx)/nx-0.25)*period
under_groove = np.abs(x) < period/4
profile = intensity(x, worst_gap, amps)
peak_g = x[under_groove][np.argmax(profile[under_groove])]
peak_r = x[~under_groove][np.argmax(profile[~under_groove])]
assert abs(peak_g) < 0.02 and abs(peak_r-period/2) < 0.02
for fraction in (5.5, 5.6, 5.7):
    floor = intensity(x, fraction*talbot, amps).min()
    assert abs(floor-(a*np.cos(2*np.pi*fraction))**2) < 1e-6
threshold = b**2/2
width_g = period/np.pi*np.arccos(1/np.sqrt(2)-a/b)
width_r = period/np.pi*np.arccos(1/np.sqrt(2)+a/b)
dx = period/nx
assert abs(np.sum((profile > threshold) & under_groove)*dx-width_g) < 0.03
assert abs(np.sum((profile > threshold) & ~under_groove)*dx-width_r) < 0.03

# A wide-period rigorous mask must approach the thin-mask amplitudes
fresnel = 2*index/(index+1)*np.exp(1j*k*depth)
thin_errors = []
for ratio, M in ((20.3, 50), (80.3, 160)):
    _, t, _ = coupled_wave(ratio*wavelength, 0.5, depth, M)
    thin_errors.append(max(abs(t[M]/fresnel-c0), abs(t[M+1]/fresnel-c1)))
assert thin_errors[1] < 0.6*thin_errors[0] and thin_errors[1] < 0.03


def rigorous_summary(groove_fraction, etch_depth):
    M = 14
    ms, t, power = coupled_wave(period, groove_fraction, etch_depth, M)
    _, t_fine, _ = coupled_wave(period, groove_fraction, etch_depth, 28)
    assert abs(t[M]-t_fine[28]) < 3e-3
    t0, t1 = t[M], t[M+1]
    amplitude = 4*abs(t0*t1)/(abs(t0)**2+4*abs(t1)**2)
    phase = np.angle(t0*np.conj(t1))
    for z in np.linspace(8000, 10000, 9):
        law = amplitude*np.cos(2*np.pi*z/talbot+phase)
        assert abs(inequality(z, t, ms)-law) < 1e-6
    return power[M]/power.sum(), amplitude, np.degrees(phase)


def zero_order_parts(v):
    t0 = coupled_wave(period, v[0], v[1]*depth_pi, 14)[1][14]
    return [t0.real, t0.imag]


fits = [least_squares(zero_order_parts, [start, 1.05],
                      bounds=([0.2, 0.6], [0.8, 1.7]))
        for start in (0.4, 0.5, 0.6)]
best = min(fits, key=lambda s: s.cost)
tuned_groove, tuned_depth = best.x[0], best.x[1]*depth_pi
cases = [("half duty, pi depth", 0.5, depth_pi),
         ("half duty, 5% deeper", 0.5, depth),
         ("tuned mask", tuned_groove, tuned_depth),
         ("tuned mask, 5% deeper", tuned_groove, tuned_depth*1.05)]

# Refraction into resist, and a normal-incidence factor for one mask-wafer echo.
# At the first-order angle the TE factor is 0.084, so the echo of the first-order
# pair is 0.106, larger than the thin-mask leak a.
resist_index, resist_thickness = 1.7, 300.0
cos_air = np.sqrt(1-(wavelength/period)**2)
kz_resist = np.sqrt(resist_index**2-(wavelength/period)**2)
enter0 = 2/(1+resist_index)
enter1 = 2*cos_air/(cos_air+kz_resist)
b_resist = b*enter1/enter0
D_resist = 2*a*b_resist/(a**2+b_resist**2)
film_phase = np.degrees(k*resist_thickness*(resist_index-kz_resist))
echo = (resist_index-1)/(resist_index+1)*(index-1)/(index+1)

print(f"wavelength {wavelength:.0f} nm, period {period:.0f} nm, "
      f"mask index {index:.2f}")
print(f"pi depth {depth_pi:.1f} nm, etched depth {depth:.1f} nm, "
      f"excess {depth-depth_pi:.1f} nm")
print(f"phase step {180*(1+excess):.1f} deg")
print(f"zero-order amplitude a {a:.5f}, first-order pair b {b:.5f}")
print(f"zero-order power fraction {100*eta0:.3f} %")
print(f"each first-order squared amplitude {100*eta1:.2f} %")
print(f"first-order angle {np.degrees(np.arcsin(wavelength/period)):.2f} deg")
print(f"Talbot distance {talbot:.1f} nm, half {talbot/2:.1f} nm, "
      f"quarter {talbot/4:.1f} nm")
print(f"largest inequality D {100*D_max:.2f} %, "
      f"small-error estimate {100*np.pi**2*excess/4:.2f} %")
print(f"largest peak ratio {((b+a)/(b-a))**2:.4f}")
print(f"peaks at worst gap: groove {(b+a)**2:.4f}, ridge {(b-a)**2:.4f}")
print(f"worst gap {worst_gap:.0f} nm, next equal gap {equal_gap:.0f} nm")
for gap in (9200, 9600, 10000, 10500, 11000):
    print(f"gap {gap} nm: D {100*inequality(gap, amps):+.2f} %")
print(f"dark floor at equal gap {a**2:.5f} of incident intensity")
print(f"threshold {threshold:.4f} of incident intensity")
print(f"worst-gap widths: groove {width_g:.1f} nm, ridge {width_r:.1f} nm, "
      f"difference {width_g-width_r:.1f} nm")
print(f"width without leak {period/4:.1f} nm")
print(f"thin-limit amplitude error: period 20.3 wavelengths "
      f"{thin_errors[0]:.4f}, 80.3 wavelengths {thin_errors[1]:.4f}")
print(f"tuned groove fraction {tuned_groove:.4f}, depth {tuned_depth:.1f} nm")
print("rigorous TE: zero-order share of transmitted power, D amplitude, phase")
for label, groove, etched in cases:
    share, amplitude, phase = rigorous_summary(groove, etched)
    print(f"  {label}: {100*share:.3f} %, {100*amplitude:.2f} %, "
          f"{phase:.1f} deg")
print(f"resist index {resist_index:.1f}, thickness {resist_thickness:.0f} nm")
print(f"D amplitude just inside resist {100*D_resist:.2f} %")
print(f"theta advance through resist {film_phase:.1f} deg")
print(f"normal-incidence mask-wafer echo factor {echo:.4f}")
print(f"b times this factor {echo*b:.4f} (first-order echo is larger), a {a:.4f}")
print("verified")
```

Printed output (fringe values outside the rigorous TE table are for a thin mask):

```
wavelength 355 nm, period 600 nm, mask index 1.48
pi depth 369.8 nm, etched depth 388.3 nm, excess 18.5 nm
phase step 189.0 deg
zero-order amplitude a 0.07846, first-order pair b 1.26931
zero-order power fraction 0.616 %
each first-order squared amplitude 40.28 %
first-order angle 36.28 deg
Talbot distance 1831.6 nm, half 915.8 nm, quarter 457.9 nm
largest inequality D 12.32 %, small-error estimate 12.34 %
largest peak ratio 1.2809
peaks at worst gap: groove 1.8165, ridge 1.4181
worst gap 9616 nm, next equal gap 10074 nm
gap 9200 nm: D +1.76 %
gap 9600 nm: D +12.30 %
gap 10000 nm: D +3.09 %
gap 10500 nm: D -12.24 %
gap 11000 nm: D +0.43 %
dark floor at equal gap 0.00616 of incident intensity
threshold 0.8056 of incident intensity
worst-gap widths: groove 166.0 nm, ridge 132.5 nm, difference 33.6 nm
width without leak 150.0 nm
thin-limit amplitude error: period 20.3 wavelengths 0.0323, 80.3 wavelengths 0.0081
tuned groove fraction 0.7562, depth 446.1 nm
rigorous TE: zero-order share of transmitted power, D amplitude, phase
  half duty, pi depth: 15.593 %, 50.79 %, 157.7 deg
  half duty, 5% deeper: 13.922 %, 47.94 %, 169.7 deg
  tuned mask: 0.794 %, 11.32 %, -177.2 deg
  tuned mask, 5% deeper: 1.355 %, 14.80 %, -136.3 deg
resist index 1.7, thickness 300 nm
D amplitude just inside resist 13.57 %
theta advance through resist 32.3 deg
normal-incidence mask-wafer echo factor 0.0502
b times this factor 0.0637 (first-order echo is larger), a 0.0785
verified
```
